# The Size Law of Islands Merging at a Common Rate: verification in Python

```python
"""Constant-kernel Smoluchowski aggregation of islands.

Result under test: n_k/n0 = t**(k-1)/(1+t)**(k+1), t = K*n0*time/2.
n_k: density of islands made of k starting islands; n0: initial density;
K: merging coefficient in dn_k/dtime = K/2 sum n_i n_j - K n_k sum n_j.
Lengths are in nm, times in s, energies in eV. Material inputs are rough.
"""
from fractions import Fraction
from math import comb
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.integrate import solve_ivp
from scipy.spatial import cKDTree

# Rough inputs in the regime of Ag islands on Ag(100)
temperature = 300.0
spacing = 0.289
coverage = 0.05
atoms_per_unit = 100
diffusivity = 1.0e-3
hours = 4.0
duration = hours * 3600
initial_density = coverage / (atoms_per_unit * spacing**2)
unit_radius = spacing * np.sqrt(atoms_per_unit / np.pi)
contact = 2 * unit_radius
cell_radius = 1 / np.sqrt(np.pi * initial_density)
phi = (contact / cell_radius)**2
bracket = np.log(1 / phi) / (2 * (1 - phi)) - 0.75 + phi / 4
kernel = 4 * np.pi * diffusivity / bracket
time_unit = 2 / (kernel * initial_density)
t_example = duration / time_unit


def formula(k, t):
    return t**(k - 1.0) / (1 + t)**(k + 1.0)


# Cell estimate: finite-volume solution of the mean capture time
cells = 600
h = (cell_radius - contact) / cells
faces = contact + h * np.arange(cells + 1)
centres = (faces[1:] + faces[:-1]) / 2
matrix = np.zeros((cells, cells))
matrix[0, 0] = 2 * faces[0] / h
for i in range(cells - 1):
    g = faces[i + 1] / h
    matrix[i, i] += g
    matrix[i + 1, i + 1] += g
    matrix[i, i + 1] -= g
    matrix[i + 1, i] -= g
capture = np.linalg.solve(matrix, centres * h / (2 * diffusivity))
mean_capture = np.sum(capture * centres) / np.sum(centres)
kernel_numeric = 1 / (initial_density * mean_capture)
assert abs(kernel_numeric / kernel - 1) < 1e-3

# Exact Taylor coefficients generated by the infinite hierarchy
order = 12
coef = [[Fraction(0)] * (order + 1) for _ in range(order + 2)]
coef[1][0] = Fraction(1)
for m in range(order):
    total = [sum(coef[k][p] for k in range(1, order + 2))
             for p in range(m + 1)]
    for k in range(1, order + 2):
        gain = sum(coef[i][p] * coef[k - i][m - p]
                   for i in range(1, k) for p in range(m + 1))
        loss = 2 * sum(coef[k][p] * total[m - p] for p in range(m + 1))
        coef[k][m + 1] = (gain - loss) / (m + 1)
for k in range(1, order + 2):
    for m in range(order + 1):
        q = m - k + 1
        expected = (-1)**q * comb(k + q, q) if q >= 0 else 0
        assert coef[k][m] == expected


def integrate(scaled_times, kmax, alpha=0.0):
    """Integrate dimensional equations with D_k = D/k**alpha."""
    mobility = np.arange(1, kmax + 1, dtype=float)**(-alpha)

    def rhs(_, n):
        gain = np.zeros(kmax)
        gain[1:] = np.convolve(mobility * n, n)[:kmax - 1]
        loss = n * (mobility * n.sum() + np.dot(mobility, n))
        return kernel / 2 * (gain - loss)

    start = np.zeros(kmax)
    start[0] = initial_density
    times = np.asarray(scaled_times) * time_unit
    sol = solve_ivp(rhs, (0, times[-1]), start, method="DOP853",
                    t_eval=times, rtol=1e-10,
                    atol=1e-14 * initial_density)
    assert sol.success
    return sol.y / initial_density


grid = np.linspace(0, 3, 601)
sizes = np.arange(1, 151)
numeric = integrate(grid, len(sizes))
density_error = np.max(np.abs(
    numeric - formula(sizes[:, None], grid[None, :])))
assert density_error < 1e-7
assert np.allclose(numeric.sum(axis=0), 1 / (1 + grid), atol=1e-7)
assert np.allclose(sizes @ numeric, 1, atol=1e-7)
assert np.allclose(sizes**2 @ numeric, 1 + 2 * grid, atol=1e-6)
z = 0.5 + 0.4j
difference = numeric.sum(axis=0) - z**sizes @ numeric
assert np.allclose(difference, (1 - z) / (1 + (1 - z) * grid), atol=1e-7)
for k in (2, 3, 5):
    peak = grid[np.argmax(numeric[k - 1])]
    assert abs(peak - (k - 1) / 2) < 0.0051

# Approach to the exponential size distribution
late_times = np.array([20.0, 40.0])
late = integrate(late_times, 1200)
late_errors = [abs(t**2 * late[int(t) - 1, i] / np.exp(-1) - 1)
               for i, t in enumerate(late_times)]
assert late_errors[1] < 0.02
assert 1.85 < late_errors[0] / late_errors[1] < 2.1

# Random pair merging with its own stochastic clock
rng = np.random.default_rng(71)
population = 200000
remaining = np.arange(population, 1, -1, dtype=float)
waits = rng.exponential(size=population - 1)
clock = np.cumsum(waits * population / (remaining * (remaining - 1)))
merges = int(np.searchsorted(clock, t_example))
clusters = [1] * population
for u, v in rng.random((merges, 2)):
    n = len(clusters)
    i, j = int(u * n), int(v * (n - 1))
    if j >= i:
        j += 1
    clusters[i] += clusters[j]
    clusters[j] = clusters[-1]
    clusters.pop()
expected_total = population / (1 + t_example)
assert abs(len(clusters) - expected_total) < 5 * np.sqrt(expected_total)
random_counts = np.bincount(clusters)
for k in range(1, 6):
    expected = population * formula(k, t_example)
    assert abs(random_counts[k] - expected) < 6 * np.sqrt(expected)


def brownian(alpha, step_time, seed, count=2000):
    """Discs diffuse in a periodic box and merge if they overlap after a step."""
    rng = np.random.default_rng(seed)
    box = np.sqrt(count / initial_density)
    pos = rng.random((count, 2)) * box
    while True:
        pos[pos >= box] = 0
        pairs = cKDTree(pos, boxsize=box).query_pairs(
            contact, output_type="ndarray")
        if len(pairs) == 0:
            break
        bad = np.unique(pairs[:, 1])
        pos[bad] = rng.random((len(bad), 2)) * box
    size = np.ones(count)
    for _ in range(int(round(duration / step_time))):
        width = np.sqrt(2 * diffusivity * step_time / size**alpha)
        pos += rng.normal(size=pos.shape) * width[:, None]
        while True:
            pos %= box
            pos[pos >= box] = 0
            radius = unit_radius * np.sqrt(size)
            pairs = cKDTree(pos, boxsize=box).query_pairs(
                2 * radius.max(), output_type="ndarray")
            delta = pos[pairs[:, 0]] - pos[pairs[:, 1]]
            delta -= box * np.round(delta / box)
            distance = np.hypot(delta[:, 0], delta[:, 1])
            hit = distance < radius[pairs[:, 0]] + radius[pairs[:, 1]]
            if not np.any(hit):
                break
            alive = np.ones(len(size), dtype=bool)
            touched = np.zeros(len(size), dtype=bool)
            for (i, j), shift in zip(pairs[hit], delta[hit]):
                if touched[i] or touched[j]:
                    continue
                touched[i] = touched[j] = True
                pos[i] -= shift * size[j] / (size[i] + size[j])
                size[i] += size[j]
                alive[j] = False
            pos, size = pos[alive], size[alive]
    assert size.sum() == count
    return len(size) / count, np.sum(size == 1) / count


slow_large = integrate([t_example], 150, alpha=1.0)[:, 0]
assert abs(sizes @ slow_large - 1) < 1e-7
disc_coarse = brownian(0.0, 40.0, 11)
disc_fine = brownian(0.0, 10.0, 12)
disc_slow = brownian(1.0, 10.0, 13)

# Adatom loss to a background in equilibrium with a straight step
thermal = Boltzmann * temperature / elementary_charge
attempt_rate = 1.0e13
detachment_energy = 1.0
step_energy = 0.13
capillary_length = step_energy * spacing / thermal
excess = np.expm1(capillary_length / unit_radius)
ring_edges = np.linspace(unit_radius, cell_radius, 20001)
ring_mid = (ring_edges[1:] + ring_edges[:-1]) / 2
resistance = np.sum(np.diff(ring_edges) / (2 * np.pi * ring_mid))
geometry = 2 * np.pi / np.log(cell_radius / unit_radius)
assert abs(geometry * resistance - 1) < 1e-6
loss_rate = (geometry * attempt_rate
             * np.exp(-detachment_energy / thermal) * excess)
atoms_lost = loss_rate * duration
critical_energy = detachment_energy + thermal * np.log(
    atoms_lost / atoms_per_unit)
diffusion_barrier = 0.7
warming = 10.0
speedup = np.exp(diffusion_barrier * elementary_charge / Boltzmann
                 * (1 / temperature - 1 / (temperature + warming)))

print(f"temperature: {temperature:.0f} K")
print(f"atom spacing: {spacing:.3f} nm")
print(f"coverage: {coverage:.3f} (fraction of a layer)")
print(f"atoms in a starting island: {atoms_per_unit:d}")
print(f"island diffusivity D: {diffusivity:.2e} nm^2/s")
print(f"initial density n0: {initial_density:.5e} nm^-2")
print(f"starting island radius: {unit_radius:.3f} nm")
print(f"contact radius a: {contact:.3f} nm")
print(f"cell radius L: {cell_radius:.3f} nm")
print(f"phi: {phi:.4f} (dimensionless)")
print(f"cell bracket B: {bracket:.4f} (dimensionless)")
print(f"kernel K, formula: {kernel:.5f} nm^2/s")
print(f"kernel K, finite volume: {kernel_numeric:.5f} nm^2/s")
print(f"time unit 2/(K n0): {time_unit:.1f} s")
print(f"observation time: {hours:.2f} h")
print(f"scaled time t: {t_example:.4f} (dimensionless)")
total_density = initial_density / (1 + t_example)
print(f"total island density: {total_density:.5e} nm^-2")
print(f"total island density: {total_density * 1e14:.4e} cm^-2")
print(f"mean island size: {atoms_per_unit*(1+t_example):.1f} atoms")
for k in range(1, 6):
    value = formula(k, t_example)
    print(f"k={k}: n_k/n0 {value:.5f}; "
          f"n_k {value * initial_density:.4e} nm^-2")
for k in (2, 3, 5):
    print(f"peak time k={k}: {(k-1)*time_unit/7200:.3f} h")
print(f"largest ODE-formula difference: {density_error:.1e} n0")
print(f"random merging N/n0: {len(clusters)/population:.5f}")
for t, error in zip(late_times, late_errors):
    print(f"scaling-limit error, k=t={t:.0f}: {100*error:.3f} %")
print(f"constant K: N/n0 {1/(1+t_example):.4f}, "
      f"n1/n0 {formula(1, t_example):.4f}")
print(f"mean field D/k: N/n0 {slow_large.sum():.4f}, "
      f"n1/n0 {slow_large[0]:.4f}")
for label, result in (("discs, constant D, 40 s step", disc_coarse),
                      ("discs, constant D, 10 s step", disc_fine),
                      ("discs, D/k, 10 s step", disc_slow)):
    print(f"{label}: N/n0 {result[0]:.4f}, n1/n0 {result[1]:.4f}")
print(f"attempt rate: {attempt_rate:.1e} s^-1")
print(f"adatom creation plus hop energy: {detachment_energy:.2f} eV")
print(f"step energy per atom spacing: {step_energy:.2f} eV")
print(f"capillary length: {capillary_length:.3f} nm")
print(f"relative adatom excess: {excess:.3f} (dimensionless)")
print(f"estimated detachment loss: {atoms_lost:.2f} atoms")
print(f"energy for loss of a whole unit, radius held fixed: {critical_energy:.3f} eV")
print(f"island diffusion barrier: {diffusion_barrier:.2f} eV")
print(f"rate factor for {warming:.0f} K warming: {speedup:.3f}")
print("every check passed")
```

Printed output:

```
temperature: 300 K
atom spacing: 0.289 nm
coverage: 0.050 (fraction of a layer)
atoms in a starting island: 100
island diffusivity D: 1.00e-03 nm^2/s
initial density n0: 5.98652e-03 nm^-2
starting island radius: 1.631 nm
contact radius a: 3.261 nm
cell radius L: 7.292 nm
phi: 0.2000 (dimensionless)
cell bracket B: 0.3059 (dimensionless)
kernel K, formula: 0.04108 nm^2/s
kernel K, finite volume: 0.04108 nm^2/s
time unit 2/(K n0): 8132.5 s
observation time: 4.00 h
scaled time t: 1.7707 (dimensionless)
total island density: 2.16067e-03 nm^-2
total island density: 2.1607e+11 cm^-2
mean island size: 277.1 atoms
k=1: n_k/n0 0.13027; n_k 7.7984e-04 nm^-2
k=2: n_k/n0 0.08325; n_k 4.9837e-04 nm^-2
k=3: n_k/n0 0.05320; n_k 3.1850e-04 nm^-2
k=4: n_k/n0 0.03400; n_k 2.0355e-04 nm^-2
k=5: n_k/n0 0.02173; n_k 1.3008e-04 nm^-2
peak time k=2: 1.130 h
peak time k=3: 2.259 h
peak time k=5: 4.518 h
largest ODE-formula difference: 6.1e-12 n0
random merging N/n0: 0.36202
scaling-limit error, k=t=20: 2.429 %
scaling-limit error, k=t=40: 1.232 %
constant K: N/n0 0.3609, n1/n0 0.1303
mean field D/k: N/n0 0.4307, n1/n0 0.1451
discs, constant D, 40 s step: N/n0 0.5955, n1/n0 0.3500
discs, constant D, 10 s step: N/n0 0.5890, n1/n0 0.3425
discs, D/k, 10 s step: N/n0 0.6270, n1/n0 0.3710
attempt rate: 1.0e+13 s^-1
adatom creation plus hop energy: 1.00 eV
step energy per atom spacing: 0.13 eV
capillary length: 1.453 nm
relative adatom excess: 1.438 (dimensionless)
estimated detachment loss: 13.79 atoms
energy for loss of a whole unit, radius held fixed: 0.949 eV
island diffusion barrier: 0.70 eV
rate factor for 10 K warming: 2.395
every check passed
```
